# Phonon Reflection and Thermal Resistance at a Perfect Joint of Harmonic Chains: a program that tests the result

```python
"""
Result under test: a perfect joint of two different harmonic chains reflects phonons.
  T = 4 Y1 Y2 / ((Y1+Y2)^2 + w^2 D^2),  Yi = sqrt(1/(ki mi) - w^2/(4 ki^2)),
  D = 1/(2 k1) + 1/(2 k2) - 1/kc
  R_int = (1 - (tau1+tau2)/2) / G
mi, ki: mass and spring of chain i; kc: joining spring; w: angular frequency;
T: transmitted energy fraction; G: two-reservoir heat conductance;
tau_i: T averaged over the wavevectors of chain i, weighted by mode heat capacity;
R_int: temperature jump beside the joint divided by the heat current.
An optional on-site spring 'lat' represents sideways phase differences in a 3D lattice.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar

kB, hbar, qe = const.k, const.hbar, const.e


def harmonic_mean(a, b):
    return 2 * a * b / (a + b)


def heat_capacity(w, temp):
    """Heat capacity of one mode in units of kB."""
    half = hbar * w / (2 * kB * temp)
    return (half / np.sinh(half)) ** 2


def transmission(w, k1, m1, k2, m2, kc, lat1=0.0, lat2=0.0):
    """Derived formula, written with y = Y/w so that on-site springs fit in."""
    y, is_open = [], True
    for k, m, lat in ((k1, m1, lat1), (k2, m2, lat2)):
        inertia = m * w**2 - lat
        band = (inertia > 0) & (inertia < 4 * k)
        safe = np.where(band, inertia, 2 * k)
        y.append(np.sqrt(np.maximum(1 / (k * safe) - 1 / (4 * k * k), 0)))
        is_open = is_open & band
    excess = 1 / (2 * k1) + 1 / (2 * k2) - 1 / kc
    value = 4 * y[0] * y[1] / ((y[0] + y[1]) ** 2 + excess**2)
    return np.where(is_open, value, 0.0)


def green_transmission(w, k1, m1, k2, m2, kc, lat1=0.0, lat2=0.0):
    """Numerical Green function of eight atoms with radiating ends."""
    n = 4
    mass = np.array([m1] * n + [m2] * n)
    lat = np.array([lat1] * n + [lat2] * n)
    bonds = np.array([k1] * n + [kc] + [k2] * n)
    dyn = np.diag(mass * w**2 - lat - bonds[:-1] - bonds[1:]).astype(complex)
    dyn += np.diag(bonds[1:-1], 1) + np.diag(bonds[1:-1], -1)
    th1 = np.arccos(1 - (m1 * w**2 - lat1) / (2 * k1))
    th2 = np.arccos(1 - (m2 * w**2 - lat2) / (2 * k2))
    dyn[0, 0] += k1 * np.exp(1j * th1)
    dyn[-1, -1] += k2 * np.exp(1j * th2)
    green = np.linalg.inv(dyn)
    return 4 * k1 * np.sin(th1) * k2 * np.sin(th2) * abs(green[0, -1]) ** 2


def interface(temp, k1, m1, k2, m2, kc, lat1=0.0, lat2=0.0, n=8000):
    """Conductances per chain, wavevector averages tau, and R_int."""
    theta = (np.arange(n) + 0.5) * np.pi / n
    lat1 = np.atleast_1d(lat1)[:, None]
    lat2 = np.atleast_1d(lat2)[:, None]
    out = []
    for k, m, lat in ((k1, m1, lat1), (k2, m2, lat2)):
        w = np.sqrt((2 * k * (1 - np.cos(theta)) + lat) / m)
        c = heat_capacity(w, temp)
        tr = transmission(w, k1, m1, k2, m2, kc, lat1, lat2)
        slope = k * np.sin(theta) / (m * w)
        g = kB / 2 * np.mean(c * tr * slope)
        lead = kB / 2 * np.mean(c * slope)
        out.append((g, lead, np.sum(c * tr) / np.sum(c)))
    (ga, lead1, tau1), (gb, lead2, tau2) = out
    jump = 1 - (tau1 + tau2) / 2
    return dict(G=ga, G_back=gb, lead1=lead1, lead2=lead2, tau1=tau1,
                tau2=tau2, jump=jump, R=jump / ga)


# ---------- example parameters (round, rough regime of Ge-Sb-Te on TiN) ----------
u = const.atomic_mass
m1, k1, a1 = 100 * u, 20.0, 0.3e-9
m2, k2, a2 = 60 * u, 240.0, 0.2e-9
width = 0.3e-9
area = width**2
temp = 600.0
kc = harmonic_mean(k1, k2)
chain = (k1, m1, k2, m2, kc)
top1, top2 = 2 * np.sqrt(k1 / m1), 2 * np.sqrt(k2 / m2)
z1, z2 = np.sqrt(k1 * m1), np.sqrt(k2 * m2)
unit = np.sqrt(k1 / m1)
res = interface(temp, *chain)

# ---------- test: formula and amplitudes against random finite junctions ----------
rng = np.random.default_rng(4)
worst, count = 0.0, 0
while count < 200:
    ka, ma, kb, mb, kj = np.exp(rng.uniform(-1.2, 1.2, 5))
    la, lb = rng.uniform(0, 0.5, 2) * (count % 2)
    w = rng.uniform(0.05, 3)
    if not (0.01 < ma * w * w - la < 3.99 * ka and 0.01 < mb * w * w - lb < 3.99 * kb):
        continue
    formula = float(transmission(w, ka, ma, kb, mb, kj, la, lb))
    direct = green_transmission(w, ka, ma, kb, mb, kj, la, lb)
    A = ka * (1 - np.exp(-1j * np.arccos(1 - (ma * w * w - la) / (2 * ka))))
    B = kb * (1 - np.exp(-1j * np.arccos(1 - (mb * w * w - lb) / (2 * kb))))
    t_amp = 2j * A.imag / (A + B - A * B / kj)
    r_amp = t_amp * (1 - B / kj) - 1
    assert abs(B.imag / A.imag * abs(t_amp) ** 2 - direct) < 1e-8
    assert abs(abs(r_amp) ** 2 + direct - 1) < 1e-8
    worst = max(worst, abs(formula - direct))
    count += 1
assert worst < 1e-8

# ---------- test: best bond, acoustic limit, isolated transparent frequency ----------
for frac in (0.2, 0.6, 0.9):
    best = minimize_scalar(
        lambda x: -green_transmission(frac * top1, k1, m1, k2, m2, x * k1),
        bounds=(0.3, 8), method="bounded", options={"xatol": 1e-7})
    assert abs(best.x * k1 / kc - 1) < 1e-3
T_low = 4 * z1 * z2 / (z1 + z2) ** 2
assert abs(green_transmission(1e-3 * top1, *chain) - T_low) < 1e-4
w_clear = np.sqrt(4 * (1 / z1**2 - 1 / z2**2) / (1 / k1**2 - 1 / k2**2))
assert 0 < w_clear < top1
assert abs(green_transmission(w_clear, *chain) - 1) < 1e-8
assert green_transmission(0.95 * w_clear, *chain) < 0.9999
assert abs(res["G"] / res["G_back"] - 1) < 2e-3


# ---------- finite chains: wave packets and thermal quench, scaled by k1 and m1 ----------
class FiniteChain:
    def __init__(self, kr, mr, bond, n_left, n_right):
        self.L, self.kr, self.mr, self.bond = n_left, kr, mr, bond
        self.mass = np.r_[np.ones(n_left), np.full(n_right, mr)]
        self.bonds = np.r_[np.ones(n_left), bond, np.full(n_right, kr)]
        diag = (self.bonds[:-1] + self.bonds[1:]) / self.mass
        off = -self.bonds[1:-1] / np.sqrt(self.mass[:-1] * self.mass[1:])
        w2, self.V = eigh_tridiagonal(diag, off)
        self.w = np.sqrt(w2)

    def packet(self, w, from_left):
        """Fraction of packet energy found on the far side after scattering."""
        k, m = (1.0, 1.0) if from_left else (self.kr, self.mr)
        theta = 2 * np.arcsin(w / (2 * np.sqrt(k / m)))
        speed = np.sqrt(k / m) * np.cos(theta / 2)
        start, sigma, sign = (-125, 28, 1) if from_left else (300, 60, -1)
        travel = 235 if from_left else 600
        site = np.arange(len(self.mass)) - self.L
        wave = np.exp(-((site - start) ** 2) / (2 * sigma**2) + 1j * sign * theta * site)
        root = np.sqrt(self.mass)
        qx = self.V.T @ (root * wave.real)
        qp = self.V.T @ (root * (-1j * w * wave).real)
        total = 0.5 * np.sum(qp**2 + (self.w * qx) ** 2)
        co, si = np.cos(self.w * travel / speed), np.sin(self.w * travel / speed)
        x = self.V @ (qx * co + qp * si / self.w) / root
        p = self.V @ (qp * co - qx * self.w * si)
        stretch = np.diff(np.r_[0.0, x, 0.0])
        L = self.L
        e_right = 0.5 * np.sum(p[L:] ** 2)
        e_right += 0.5 * np.sum(self.bonds[L + 1:] * stretch[L + 1:] ** 2)
        return e_right / total if from_left else 1 - e_right / total

    def response(self, rows, t):
        V, w, L = self.V, self.w, self.L
        co = (V[rows] * np.cos(w * t)) @ V[:L].T
        si = (V[rows] * (np.sin(w * t) / w)) @ V[:L].T
        dsi = -(V[rows] * (w * np.sin(w * t))) @ V[:L].T
        return co, si, dsi

    def quench(self, temp):
        """Heat left half slightly, join halves; return current and temperature jump."""
        L = self.L
        diag = np.full(L, 2.0)
        diag[-1] = 1.0
        w2, U = eigh_tridiagonal(diag, -np.ones(L - 1))
        c = heat_capacity(np.sqrt(w2) * unit, temp)
        Cxx, Cpp = (U * (c / w2)) @ U.T, (U * c) @ U.T
        power = []
        for t in np.linspace(150, 450, 301):
            co, si, dsi = self.response([L - 1, L], t)
            root = np.sqrt(self.mass[L - 1:L + 1])
            sx = co[0] / root[0] - co[1] / root[1]
            sp = si[0] / root[0] - si[1] / root[1]
            power.append(self.bond * (sx @ Cxx @ dsi[1] + sp @ Cpp @ co[1]) / root[1])
        theta = (np.arange(2000) + 0.5) * np.pi / 2000
        levels = []
        for rows, top in ((np.arange(L - 25, L - 5), 2.0),
                          (np.arange(L + 5, L + 25), 2 * np.sqrt(self.kr / self.mr))):
            full = np.mean(heat_capacity(top * np.sin(theta / 2) * unit, temp))
            kin = []
            for t in np.linspace(400, 450, 11):
                co, si, dsi = self.response(rows, t)
                kin.append(np.mean(np.sum((dsi @ Cxx) * dsi + (co @ Cpp) * co, axis=1)))
            levels.append(np.mean(kin) / full)
        return np.mean(power), levels[0] - levels[1]


joined = FiniteChain(k2 / k1, m2 / m1, kc / k1, 250, 1100)
packet_rows = []
for w in (0.6, 1.2, 1.6):
    seen = joined.packet(w, True)
    expected = float(transmission(w * unit, *chain))
    assert abs(seen - expected) < 5e-3
    packet_rows.append((w / 2, expected, seen))
assert abs(joined.packet(1.2, False) - packet_rows[1][1]) < 5e-3
blocked = joined.packet(2.5, False)
assert abs(blocked) < 1e-3

# Finite observation time leaves the slowest phonons out, hence percent tolerances.
current, jump_seen = joined.quench(temp)
G_seen = current * kB * unit
assert abs(G_seen / res["G"] - 1) < 0.02
assert abs(jump_seen - res["jump"]) < 0.02
uniform = FiniteChain(1.0, 1.0, 1.0, 250, 250)
current_u, jump_u = uniform.quench(temp)
assert abs(current_u * kB * unit / res["lead1"] - 1) < 0.02
assert abs(jump_u) < 0.05

# ---------- worked example ----------
R_area = res["R"] * area
flux = 50e9
kappa_film = 0.5
theta = (np.arange(8000) + 0.5) * np.pi / 8000
w_heater = top2 * np.sin(theta / 2)
c_heater = heat_capacity(w_heater, temp)
shared = np.sum(c_heater[w_heater < top1]) / np.sum(c_heater)
R_band = (1 - (1 + shared) / 2) / res["lead1"] * area

# ---------- size of neglected effects ----------
grid = (np.arange(16) + 0.5) * np.pi / 16
side = (2 * (2 - np.cos(grid)[:, None] - np.cos(grid)[None, :])).ravel()


def lattice(scale):
    ka, kb = k1 * scale, k2 * scale
    return interface(temp, ka, m1, kb, m2, harmonic_mean(ka, kb),
                     ka * (a1 / width) ** 2 * side, kb * (a2 / width) ** 2 * side, n=800)


lon, tra = lattice(1.0), lattice(1 / 3)
G_three = lon["G"] + 2 * tra["G"]
tau_sum = (lon["tau1"] + lon["tau2"] + 2 * (tra["tau1"] + tra["tau2"])) / 3
R_three = (1 - tau_sum / 2) / G_three * area
stretch = np.sqrt(kB * temp / k1)
gruneisen = 2.0
swing = 2 * gruneisen * stretch / a1
R_swing = []
for s in (-swing, swing):
    ks = k1 * (1 + s)
    R_swing.append(interface(temp, ks, m1, k2, m2, harmonic_mean(ks, k2))["R"] * area)
speed1 = a1 * unit
free_path = 3 * kappa_film / (3 * kB / (area * a1) * speed1)
coupling, kappa_ph = 1e18, 5.0
R_ep = 1 / np.sqrt(coupling * kappa_ph)
rho_c, j, seebeck = 1e-12, 1e11, 50e-6
G_el = np.pi**2 / 3 * (kB / qe) ** 2 * temp / rho_c

MW, GW = 1e-6, 1e9
print(f"Film chain: mass {m1/u:.0f} u, spring {k1:.0f} N/m, spacing {a1*1e9:.1f} nm")
print(f"Heater chain: mass {m2/u:.0f} u, spring {k2:.0f} N/m, spacing {a2*1e9:.1f} nm")
print(f"Joining spring (harmonic mean): {kc:.2f} N/m")
print(f"Area per chain: {area*1e18:.2f} nm^2; temperature {temp:.0f} K")
print(f"Impedances z1, z2: {z1*1e12:.3f}, {z2*1e12:.3f} 1e-12 kg/s")
print(f"Band tops: {top1/2/np.pi/1e12:.3f}, {top2/2/np.pi/1e12:.3f} THz")
print(f"Low-frequency transmission: {T_low:.4f}; reflection {1-T_low:.4f}")
print(f"Transparent frequency: {w_clear/2/np.pi/1e12:.3f} THz = {w_clear/top1:.4f} film top")
print(f"Largest formula error, 200 random junctions: {worst:.1e}")
for frac, expected, seen in packet_rows:
    print(f"At {frac:.1f} film top: T formula {expected:.4f}, packet {seen:.4f}")
print(f"Heater packet at 1.25 film top, transmitted: {abs(blocked):.1e}")
print(f"G joined, per chain: {res['G']*1e12:.2f} pW/K; quench {G_seen*1e12:.2f} pW/K")
print(f"G uniform film chain: {res['lead1']*1e12:.2f} pW/K")
print(f"G uniform heater chain: {res['lead2']*1e12:.2f} pW/K")
print(f"tau film, heater: {res['tau1']:.4f}, {res['tau2']:.4f}")
print(f"Jump / reservoir difference: formula {res['jump']:.4f}, quench {jump_seen:.4f}")
print(f"Same jump, uniform chain, quench: {jump_u:.4f} (ideal 0)")
print(f"G joined, per area: {res['G']/area*MW:.1f} MW/(m^2 K)")
print(f"Two-reservoir resistance 1/G: {area/res['G']*GW:.3f} m^2 K/GW")
print(f"Interface resistance R_int: {R_area*GW:.3f} m^2 K/GW")
print(f"R_int if all shared-band phonons crossed: {R_band*GW:.3f} m^2 K/GW")
print(f"Heat flux: {flux/1e9:.0f} GW/m^2; interface drop {flux*R_area:.1f} K")
print(f"Film conductivity: {kappa_film:.1f} W/(m K); equal thickness {kappa_film*R_area*1e9:.3f} nm")
for tt in (300.0, 900.0):
    print(f"R_int at {tt:.0f} K: {interface(tt, *chain)['R']*area*GW:.3f} m^2 K/GW")
print("Neglected effects, rough sizes:")
print(f"3D, one branch: G {lon['G']/area*MW:.1f} MW/(m^2 K), R_int {lon['R']*area*GW:.3f} m^2 K/GW")
print(f"3D, three branches (transverse springs 1/3): G {G_three/area*MW:.1f} MW/(m^2 K)")
print(f"3D, three branches: R_int {R_three*GW:.3f} m^2 K/GW")
print(f"Root-mean-square thermal film-bond stretch: {stretch*1e9:.4f} nm = {100*stretch/a1:.1f} % of spacing")
print(f"Stiffness swing (Grueneisen {gruneisen:.0f}): {100*swing:.1f} %")
print(f"R_int, film spring lowered / raised: {R_swing[0]*GW:.3f} / {R_swing[1]*GW:.3f} m^2 K/GW")
print(f"Film emission limit over elastic G: {res['lead1']/res['G']:.3f}")
print(f"Film phonon mean free path (kinetic estimate, long-wave longitudinal speed): {free_path*1e9:.3f} nm")
print(f"Heater e-ph coupling {coupling:.0e} W/(m^3 K), phonon conductivity {kappa_ph:.0f} W/(m K)")
print(f"Electron-phonon series resistance, upper bound: {R_ep*GW:.3f} m^2 K/GW")
print(f"Contact resistivity: {rho_c*1e4:.0e} ohm cm^2; electronic G {G_el*MW:.1f} MW/(m^2 K)")
print(f"Current density {j*1e-10:.0f} MA/cm^2; Seebeck difference {seebeck*1e6:.0f} uV/K")
print(f"Peltier heat: {seebeck*temp*j/1e9:.1f} GW/m^2; contact Joule heat {rho_c*j*j/1e9:.1f} GW/m^2")
print("verified")
```

Output:

```
Film chain: mass 100 u, spring 20 N/m, spacing 0.3 nm
Heater chain: mass 60 u, spring 240 N/m, spacing 0.2 nm
Joining spring (harmonic mean): 36.92 N/m
Area per chain: 0.09 nm^2; temperature 600 K
Impedances z1, z2: 1.822, 4.890 1e-12 kg/s
Band tops: 3.493, 15.623 THz
Low-frequency transmission: 0.7911; reflection 0.2089
Transparent frequency: 3.253 THz = 0.9312 film top
Largest formula error, 200 random junctions: 1.8e-15
At 0.3 film top: T formula 0.8072, packet 0.8070
At 0.6 film top: T formula 0.8643, packet 0.8643
At 0.8 film top: T formula 0.9417, packet 0.9417
Heater packet at 1.25 film top, transmitted: 1.2e-12
G joined, per chain: 41.33 pW/K; quench 41.34 pW/K
G uniform film chain: 48.13 pW/K
G uniform heater chain: 206.76 pW/K
tau film, heater: 0.8497, 0.1311
Jump / reservoir difference: formula 0.5096, quench 0.5133
Same jump, uniform chain, quench: 0.0224 (ideal 0)
G joined, per area: 459.2 MW/(m^2 K)
Two-reservoir resistance 1/G: 2.178 m^2 K/GW
Interface resistance R_int: 1.110 m^2 K/GW
R_int if all shared-band phonons crossed: 0.792 m^2 K/GW
Heat flux: 50 GW/m^2; interface drop 55.5 K
Film conductivity: 0.5 W/(m K); equal thickness 0.555 nm
R_int at 300 K: 1.092 m^2 K/GW
R_int at 900 K: 1.113 m^2 K/GW
Neglected effects, rough sizes:
3D, one branch: G 6.4 MW/(m^2 K), R_int 155.597 m^2 K/GW
3D, three branches (transverse springs 1/3): G 13.7 MW/(m^2 K)
3D, three branches: R_int 72.116 m^2 K/GW
Root-mean-square thermal film-bond stretch: 0.0204 nm = 6.8 % of spacing
Stiffness swing (Grueneisen 2): 27.1 %
R_int, film spring lowered / raised: 1.445 / 0.914 m^2 K/GW
Film emission limit over elastic G: 1.164
Film phonon mean free path (kinetic estimate, long-wave longitudinal speed): 0.297 nm
Heater e-ph coupling 1e+18 W/(m^3 K), phonon conductivity 5 W/(m K)
Electron-phonon series resistance, upper bound: 0.447 m^2 K/GW
Contact resistivity: 1e-08 ohm cm^2; electronic G 14.7 MW/(m^2 K)
Current density 10 MA/cm^2; Seebeck difference 50 uV/K
Peltier heat: 3.0 GW/m^2; contact Joule heat 10.0 GW/m^2
verified
```
